# Gaussian-smeared multiphonon capture through one vibrational mode

## What dimensions and symmetry fix

A defect captures a free carrier and turns the electronic energy \(\Delta E\) into vibrations of one mode. With carrier density \(p\), the capture rate per empty defect is \(Cp\), so \(C\) has the dimension volume per time.

Let the electronic coupling be \(Wx\), where \(x\) is a vibrational displacement. Reversing the sign of one electronic wave function reverses \(W\) but changes no rate, so the leading contribution is proportional to \(W^2\). For one carrier in a box of volume \(V\), the carrier amplitude at the defect scales as \(V^{-1/2}\), hence \(W^2\propto1/V\). A box-independent answer must contain \(VW^2\).

With \(l\) the zero-point length of the mode and \(q\) its quantum, dimensions leave

\[
C=\frac{VW^2l^2}{\hbar q}\,\Phi .
\]

The dimensionless \(\Phi\) depends on \(\Delta E/q\), the relative shift of the potentials, the temperature, the frequency ratio and, if energy conservation is smeared by a width \(\sigma\), on \(\sigma/q\). This last dependence must be examined: a single undamped mode has discrete levels, and \(\sigma\to0\) gives zero or infinity. The useful result is a smooth envelope.

## Model and rate

Use a mass-weighted coordinate, with \(x=0\) at the initial minimum and \(x=d\) at the final one:

\[
H_i=\tfrac12P^2+\tfrac12\Omega_i^2x^2,\qquad
H_f=\tfrac12P^2+\tfrac12\Omega_f^2(x-d)^2 .
\]

The quanta are \(q_{i,f}=\hbar\Omega_{i,f}\). Let \(\Delta E\) be the energy between the two vibrational ground states, zero-point energies included. A transition from initial level \(m\) to final level \(n\) has mismatch

\[
E_{mn}=\Delta E+mq_i-nq_f .
\]

The electronic states are eigenstates at \(x=0\), so their coupling vanishes there and its first-order expansion is \(Wx\). Write \(M_{mn}=\langle m_i|x|n_f\rangle\). First-order perturbation theory gives the transition probability

\[
P_{mn}(t)=\frac{W^2M_{mn}^2}{\hbar^2}\left|\int_0^t e^{-iE_{mn}t'/\hbar}dt'\right|^2
=W^2M_{mn}^2\frac{4\sin^2(E_{mn}t/2\hbar)}{E_{mn}^2}.
\]

For an isolated pair this oscillates and defines no rate. Suppose instead that the mismatch is distributed about \(E_{mn}\) with the normalised Gaussian

\[
g_\sigma(E)=\frac{e^{-E^2/2\sigma^2}}{\sigma\sqrt{2\pi}} .
\]

For \(t\gg\hbar/\sigma\) the sine factor is much narrower than the Gaussian, which may be taken at zero mismatch. Since \(\int\sin^2(bE)/E^2\,dE=\pi b\), with \(b=t/2\hbar\), the averaged probability is \((2\pi t/\hbar)W^2M_{mn}^2g_\sigma(E_{mn})\). The probability must still be small at such times.

Divide by \(t\), sum over final levels and average over thermal initial levels. This is the rate \(r\) for one carrier in \(V\). Density \(p\) means \(pV\) carriers, so \(C=Vr\):

\[
C_\sigma=\frac{2\pi}{\hbar}VW^2\sum_m w_m\sum_n M_{mn}^2\,g_\sigma(E_{mn}),
\qquad w_m=(1-e^{-q_i/k_BT})e^{-mq_i/k_BT}.
\]

One final configuration is assumed, and the initial vibrations are assumed to stay thermal.

## A case small enough for hand calculation

Take equal frequencies, \(q_i=q_f=q\), and zero temperature. Define \(l^2=\hbar/2\Omega\) and the Huang–Rhys factor \(S=\Omega^2d^2/(2q)\), the relaxation energy in quanta. Then \(d=2l\sqrt S\).

The lowering operators obey \(a_i=a_f+d/(2l)=a_f+\sqrt S\). Since \(a_i|0_i\rangle=0\), we have \(a_f|0_i\rangle=-\sqrt S|0_i\rangle\). Project on \(\langle n_f|\), using \(\langle n_f|a_f=\sqrt{n+1}\langle(n+1)_f|\). The overlaps \(O_{mn}=\langle m_i|n_f\rangle\) satisfy

\[
O_{0,n+1}=-\sqrt{\frac{S}{n+1}}\,O_{0n},\qquad
O_{0n}^2=e^{-S}\frac{S^n}{n!},
\]

where normalisation fixed the exponential.

The displacement elements follow from a difference of Hamiltonians:

\[
H_i-H_f=\Omega^2dx-\tfrac12\Omega^2d^2=\Omega^2dx-Sq .
\]

Between \(\langle m_i|\) and \(|n_f\rangle\) the left side gives \(q(m-n)O_{mn}\), because the zero-point energies cancel. With \(p=n-m\), from here on the number of quanta gained,

\[
M_{mn}=\frac{q(S-p)}{\Omega^2d}O_{mn}
=\frac{l(S-p)}{\sqrt S}O_{mn},
\]

since \(q/\Omega^2=\hbar/\Omega=2l^2\) and \(d=2l\sqrt S\).

Set \(S=1\). The squared elements from \(m=0\) are \(l^2e^{-1}(n-1)^2/n!\):

\[
l^2e^{-1}\left\{1,\ 0,\ \tfrac12,\ \tfrac23,\ \tfrac38,\ldots\right\},
\qquad n=0,1,2,3,4,\ldots
\]

The line \(n=1\) vanishes although its overlap does not: displacement elements are not overlaps times a constant. The sum of the list is \(l^2\) times the variance of a Poisson distribution of mean one, hence \(l^2=\langle0_i|x^2|0_i\rangle\), as completeness requires.

Now put \(\Delta E=3q\). A delta function gives infinity; moving \(\Delta E\) to \(2.5q\) gives zero. With \(\sigma=q/2\), lines one quantum away carry \(e^{-2}\), and

\[
\sum_n M_{0n}^2g_\sigma
=\frac{l^2e^{-1}}{\sigma\sqrt{2\pi}}
\left[\tfrac23+e^{-2}\left(\tfrac12+\tfrac38\right)+O(e^{-8})\right].
\]

This is the whole method in miniature: elements, weights, smearing. What remains is temperature, unequal frequencies and the choice of width.

## Temperature at equal frequencies

Let \(L_p=\sum_mw_mO_{m,m+p}^2\). Final states are \(|n_f\rangle=U|n_i\rangle\), with \(U=e^{\sqrt S(a^\dagger-a)}\) and \(a=a_i\). Therefore

\[
\sum_pL_pe^{-ip\theta}
=\left\langle e^{i\theta a^\dagger a}Ue^{-i\theta a^\dagger a}U^\dagger\right\rangle .
\]

The rotation changes \(a^\dagger\) to \(a^\dagger e^{i\theta}\). Combining the exponentials by \(e^Ae^B=e^{A+B}e^{[A,B]/2}\), valid for a number-valued commutator, gives

\[
e^{-iS\sin\theta}\left\langle e^{\beta a^\dagger-\beta^*a}\right\rangle,
\qquad \beta=\sqrt S(e^{i\theta}-1).
\]

To average, let \(X=e^{\beta a^\dagger}e^{-\beta^*a}\), \(f=\langle X\rangle\) and \(u=e^{-q/k_BT}\). The thermal density matrix obeys \(\rho a^\dagger=u\,a^\dagger\rho\), so cyclicity of the trace gives \(\langle a^\dagger X\rangle=u\langle Xa^\dagger\rangle=u(\langle a^\dagger X\rangle-\beta^*f)\). Thus

\[
\frac{\partial f}{\partial\beta}=\langle a^\dagger X\rangle=-N\beta^*f,
\qquad N=\frac{u}{1-u},
\]

and \(f=e^{-N|\beta|^2}\). Restoring the ordering factor \(e^{-|\beta|^2/2}\), with \(|\beta|^2=2S(1-\cos\theta)\),

\[
\sum_pL_pe^{-ip\theta}=e^{-S(2N+1)}
\exp[S(N+1)e^{-i\theta}+SNe^{i\theta}].
\]

The Bessel generating function \(e^{z(v+1/v)/2}=\sum_pI_p(z)v^p\), with \(v=\sqrt{(N+1)/N}\,e^{-i\theta}\), yields

\[
L_p=e^{-S(2N+1)}\left(\frac{N+1}{N}\right)^{p/2}
I_p\!\left(2S\sqrt{N(N+1)}\right).
\]

Each displacement line therefore has weight \(l^2(p-S)^2L_p/S\). Letting \(p\) take non-integer values supplies a smooth envelope, against which smearing can be judged.

## What the width does

Near \(\Delta E\), approximate the weights of lines at \(E=jq\) by \(Ae^{-\kappa jq}\). Their envelope per unit energy is \(B(E)=Ae^{-\kappa E}/q\). Completing the square gives

\[
e^{-\kappa y}g_\sigma(E-y)
=e^{-\kappa E+\kappa^2\sigma^2/2}
g_\sigma\!\left(y-E+\kappa\sigma^2\right).
\]

A sum of Gaussians at \(y=jq\) is periodic in its centre with period \(q\). Its Fourier coefficients are integrals of one Gaussian over the whole line, so the smeared sum is

\[
B(E)\,e^{\kappa^2\sigma^2/2}\left[1+2\sum_{k\ge1}
e^{-2\pi^2k^2\sigma^2/q^2}
\cos\frac{2\pi k(E-\kappa\sigma^2)}q\right].
\]

The bracket is ripple left by discrete lines; the factor before it is bias from averaging a sloping envelope. Ripple demands a larger width, bias a smaller one. For \(q=40\) meV and \(S=12.25\) at 300 K, this law, with the first harmonic and the local slope of the Bessel envelope, was compared with direct sums at \(\sigma/q=0.3\) and 0.5, for \(\Delta E/q\) from 25 to 25.75. The largest relative error was 0.7%. That error comes mainly from the neglected curvature of the envelope's logarithm, and it is not small against the bias: here \(\kappa q\approx0.42\), so at \(\sigma=0.5q\) the law predicts a bias of 2.2% where smearing the envelope gives about 1.6%. The law fixes the ripple well and the bias only roughly.

A second relation needs no exponential envelope. With \(t=E/\sigma\), both sides below equal \(g_\sigma(t^2-1)/\sigma\):

\[
\frac{\partial g_\sigma}{\partial\sigma}
=\sigma\frac{\partial^2g_\sigma}{\partial E^2},
\qquad\text{hence}\qquad
\frac{\partial C_\sigma}{\partial\sigma}
=\sigma\frac{\partial^2C_\sigma}{\partial(\Delta E)^2}.
\]

Width sensitivity is energy curvature. Smearing a smooth function adds \(\sigma^2/2\) times its second derivative at leading order, so

\[
C_\sigma^{\rm corr}=C_\sigma-\frac{\sigma^2}{2}
\frac{\partial^2C_\sigma}{\partial(\Delta E)^2}
\]

removes the leading bias. It amounts to replacing \(g_\sigma\) by \(g_\sigma(3-t^2)/2\). The correction multiplies the first ripple harmonic by \(1+2\pi^2\sigma^2/q^2\), so it should be used at a width where ripple is already negligible.

## The general algorithm

For unequal frequencies \(H_i-H_f\) also contains \(x^2\), and the simple relation between \(M\) and \(O\) is lost. The calculation then runs as follows.

1. Generate the oscillator functions. With \(s=x\sqrt{\Omega/\hbar}\), measured from the relevant minimum, start from \(\phi_0=(\Omega/\pi\hbar)^{1/4}e^{-s^2/2}\) and \(\phi_1=\sqrt2\,s\phi_0\). The ladder form of \(x\) gives
\[
\phi_{n+1}=\sqrt{\frac2{n+1}}\,s\phi_n-\sqrt{\frac n{n+1}}\,\phi_{n-1}.
\]
2. Sum products on a uniform grid to obtain \(O_{mn}\).
3. Let \(x\) act on the initial state, with \(l_i^2=\hbar/2\Omega_i\):
\[
M_{mn}=l_i\left[\sqrt m\,O_{m-1,n}+\sqrt{m+1}\,O_{m+1,n}\right].
\]
4. Check completeness: \(\sum_nM_{mn}^2=\langle m_i|x^2|m_i\rangle=l_i^2(2m+1)\).
5. Weight thermally, smear, and repeat for several \(\sigma\) and for \(\Delta E\) moved through one final quantum.
6. Compare with \(C^{\rm corr}\), and enlarge the basis until the answer is stable.

For each \(m\) the final lines form a comb of spacing \(q_f\), whose ripple has phase \(2\pi(\Delta E+mq_i)/q_f\). Different initial levels can therefore cancel part of one another's ripple when \(q_i\neq q_f\).

## Worked example

Take round parameters in the rough regime of hole capture by a negatively charged deep acceptor in GaN: \(\Delta E=1.00\) eV, \(q_i=35\) meV, \(q_f=40\) meV, \(d=1.6\) amu\(^{1/2}\) Å, \(W=0.04\) eV/(amu\(^{1/2}\) Å), \(V=1100\) Å\(^3\) and \(T=300\) K. They do not come from a calculation of a particular defect. The final relaxation energy is 0.490 eV, so \(S_f=0.490/0.040=12.2\).

The prefactor \((2\pi/\hbar)VW^2\) is \(1.680\times10^{-8}\) cm\(^3\) eV/(s amu Å\(^2\)). Consider one term at \(\sigma=0.5q_f=0.020\) eV. The transition \(0\to25\) is resonant, since \(25\times0.040=1.00\) eV. Its element is 0.02456 amu\(^{1/2}\) Å, its thermal weight \(1-e^{-35/25.85}=0.742\), and its Gaussian height \(1/(0.020\sqrt{2\pi})=19.9\) eV\(^{-1}\). Thus

\[
0.742\,(0.02456)^2\,(19.9)=0.0089\ \text{amu Å}^2/\text{eV}.
\]

All terms together give 0.0591 in the same unit, and

\[
C=1.680\times10^{-8}\times0.0591
=9.9\times10^{-10}\ \text{cm}^3/\text{s}.
\]

Diagonalising both vibrational Hamiltonians on a position grid, without oscillator functions, gives the same \(C\) to all five printed digits.

In the width scan, \(C_{\rm ref}=9.89\times10^{-10}\) cm\(^3\)/s is the corrected estimate at \(\sigma=0.8q_f\). Corrected estimates at \(0.7q_f\) and \(0.9q_f\) agree within 2%. "Spread" is half the range of \(C_\sigma/C_{\rm ref}\), divided by its mean, as \(\Delta E\) crosses one final quantum; the reference is recomputed at each energy. The last column sets both quanta to 40 meV, with \(d\) held fixed.

| \(\sigma/q_f\) | \(C_\sigma/C_{\rm ref}\) | spread | spread, equal quanta |
|---:|---:|---:|---:|
| 0.1 | 1.395 | 1.096 | 1.996 |
| 0.3 | 1.063 | 0.240 | 0.340 |
| 0.5 | 1.004 | 0.011 | 0.014 |
| 0.8 | 1.012 | 0.004 | 0.007 |
| 1.5 | 1.038 | 0.012 | 0.021 |

At \(0.1q_f\) the result depends mainly on where \(\Delta E\) lies among the lines. At \(0.3q_f\) the predicted first-harmonic ripple for equal quanta is 0.338, close to the measured 0.340. With unequal quanta, successive \(m\) differ in phase by \(2\pi(35/40)\), equivalent to \(-45^\circ\). The capture shares from \(m=0\) to 5, calculated at \(\sigma=0.5q_f\), are 0.196, 0.341, 0.276, 0.135, 0.043 and 0.008. Adding them as vectors at these angles gives length 0.67, hence an estimated ripple of \(0.67\times0.338=0.23\), against 0.24 found. The estimate ignores differences in slope between the channels.

The full output shows the smallest spread at \(0.6q_f\). Beyond \(0.8q_f\) the spread grows roughly as \(\sigma^2\), as expected when the leading bias varies across the scan. For these parameters, widths from 0.5 to 0.8 of a final quantum keep the error relative to the reference below 2% throughout the energy scan. A steeper envelope would narrow this window. The plateau tests the smearing; it says nothing about whether one mode is enough.

## Temperature and the crossing

The potentials cross at \(x=-0.494d\), 0.092 eV above the initial minimum. The coefficient rises from \(0.99\times10^{-9}\) to \(1.54\times10^{-9}\) and \(2.09\times10^{-9}\) cm\(^3\)/s at 300, 400 and 500 K. Activation over the crossing with a constant prefactor would multiply \(C\) by \(\exp[(0.092/0.02585)(1-300/400)]=2.4\) between 300 and 400 K; the calculation gives 1.6.

The levels \(m=0,1,2\), at 17.5, 52.5 and 87.5 meV above the minimum, lie below the crossing, yet supply 81% of the capture at 300 K. The last of these is only 4 meV below the crossing, less than the smearing width; \(m=0,1\) alone supply 54%. Treating \(x\) classically, the golden rule gives \(W^2x^2\) times the thermal density at the crossing, divided by the slope of the potential difference. That rate is \(6.0\times10^{-10}\) cm\(^3\)/s at 300 K, and its \(T^{-1/2}\) prefactor already lowers the ratio from 2.4 to 2.1. Zero-point motion and tunnelling thus raise \(C\) by about 1.7 at 300 K and account for the further drop of the ratio to 1.6.

## How far the model can be trusted

The expansion point matters greatly. If the same linear coupling vanished at the final minimum, \(x\) would become \(x-d\). At equal frequencies \(M_{mn}-dO_{mn}=-l(p+S)O_{mn}/\sqrt S\), so a line changes by \([(p+S)/(p-S)]^2\), or 8.5 at \(p=25\). The full unequal-frequency calculation gives 9.2. The value of \(W\) and its reference geometry must come from the same electronic calculation.

Anharmonicity was sized by replacing the final potential with \(E_R[(1-e^{-r(x-d)/d})/r]^2\), where \(E_R\) is the relaxation energy and \(\Delta E\) is fixed. For \(r=\pm0.05\), which changes the potential at \(x=0\) by about 5%, \(C\) is multiplied by 1.36 or 0.60. Both changes far exceed the width error.

A hole also brings kinetic energy \(\varepsilon\), which raises the energy to be dissipated. Averaging \(C(\Delta E+\varepsilon)\) over a thermal gas multiplies \(C\) by 0.77. Attraction to the negative defect increases the hole density there by \(z/(1-e^{-z})\), where \(z=2\pi\sqrt{R^*/\varepsilon}\) and \(R^*\) is the hydrogenic binding energy. This standard Coulomb-wave result was checked against the numerical wave function at \(\varepsilon=0.04\) eV, with agreement within \(10^{-5}\). For hole mass \(1.0\,m_e\) and relative permittivity 10, its thermal average is 16.3. Averaging both effects together gives \(C=1.4\times10^{-8}\) cm\(^3\)/s. This applies if \(W\) describes a hole without Coulomb attraction; otherwise the enhancement would be counted twice.

Weak coupling can be compared with the largest possible s-wave absorption. The cross-section cannot exceed \(\pi/k^2\) for wave number \(k=mv/\hbar\), so \(C\le\pi(\hbar/m)^2\langle1/v\rangle=5.0\times10^{-7}\) cm\(^3\)/s, where \(m\) is here the hole mass and \(v\) its speed. The enhanced result is 2.7% of this ceiling. That is consistent with perturbation theory but does not prove it.

For a GaN light emitter, a transition energy near 1 eV, quanta of tens of meV and a Huang–Rhys factor near ten are reasonable for a strongly relaxing acceptor; none of the chosen values is meant to be extreme. The isotropic hole mass is a simplification. The largest correction sized for the real charged centre is its Coulomb attraction, which with kinetic energy raises the bare coefficient about 14 times. Operation at 400 K instead of 300 K multiplies the bare coefficient by 1.6; for the charged centre the rise is only about 1.35, because the Coulomb enhancement falls roughly as \(T^{-1/2}\). At a hole density of \(10^{17}\) cm\(^{-3}\), the ratio to the effective band density is 0.004, so Boltzmann statistics suffice, and the Debye length of 12 nm exceeds both the effective Bohr radius of 0.5 nm and the 5.6 nm at which the Coulomb energy equals \(k_BT\), so screening is weak. That Bohr radius is only about one lattice constant of GaN and half the side of \(V\), so the continuum Coulomb factor is an estimate of size, not a precise value. Many-mode structure, capture through excited bound hole states and nonlinear electronic coupling remain outside this estimate. The numerical output follows.

## Numbers as computed

```
zero-phonon energy 1.00 eV; temperature 300 K
quanta: initial 35 meV, final 40 meV
separation of minima 1.60 amu^1/2 angstrom
coupling W 0.040 eV/(amu^1/2 angstrom); V 1100 angstrom^3
thermal energy 25.85 meV
final Huang-Rhys factor 12.248; relaxation energy 0.4899 eV
crossing at x/d = -0.4944; barrier 0.0917 eV
prefactor 1.6801e-08 cm^3 eV/(s amu angstrom^2)
<0|x|25> = 2.45620e-02 amu^1/2 angstrom (overall sign free)
shares of m=0..7: 0.196 0.341 0.276 0.135 0.043 0.008 0.001 0.000
mean initial quantum number in capture 1.517
width/q_f | C (cm^3/s) | C/reference | spread | equal-q spread
0.1 | 1.3792e-09 | 1.3950 | 1.0956 | 1.9957
0.2 | 1.1953e-09 | 1.2091 | 0.6159 | 0.9109
0.3 | 1.0506e-09 | 1.0627 | 0.2404 | 0.3398
0.4 | 9.9888e-10 | 1.0103 | 0.0645 | 0.0859
0.5 | 9.9232e-10 | 1.0037 | 0.0114 | 0.0138
0.6 | 9.9473e-10 | 1.0061 | 0.0017 | 0.0036
0.8 | 1.0003e-09 | 1.0118 | 0.0035 | 0.0065
1.0 | 1.0067e-09 | 1.0183 | 0.0054 | 0.0100
1.5 | 1.0265e-09 | 1.0382 | 0.0119 | 0.0214
curvature-corrected reference C 9.8866e-10 cm^3/s
first-harmonic ripple at width 0.3 q_f: 0.3384
first-harmonic ripple at width 0.5 q_f: 0.0144
largest error of width law 0.661 percent
C at 300 K, width 0.5 q_f: 9.9232e-10 cm^3/s
C at 400 K, width 0.5 q_f: 1.5432e-09 cm^3/s
C at 500 K, width 0.5 q_f: 2.0909e-09 cm^3/s
grid-diagonalisation C at 300 K 9.9232e-10 cm^3/s
anharmonic factor, stiffer towards crossing 1.3609
anharmonic factor, softer towards crossing 0.5976
factor if coupling vanishes at final minimum 9.1747
carrier kinetic-energy factor 0.7716
hole mass 1.0 m_e; relative permittivity 10.0
thermal Coulomb enhancement 16.266
C with Coulomb and kinetic averages 1.3644e-08 cm^3/s
s-wave unitarity ceiling 4.9820e-07 cm^3/s
fraction of ceiling 0.0274
hole density 1.0e+17 cm^-3; over band density 0.00398
Debye length 11.953 nm; effective Bohr radius 0.529 nm
```
